# Sideband photoemission delay of hydrogen: Wigner delay and continuum-continuum correction: a program that tests the result

```python
# Photoemission delay of a hydrogenic 1s state in a two-colour sideband measurement (atomic units).
# Sideband E=k^2/2 is reached via kap^2/2=E-s*om (s=+1 probe absorbed, s=-1 emitted);
# tau = arg(M_emi/M_abs)/(2 om), M_l = full two-photon amplitude into final wave l=0,2.
# Claim for om->0: tau = tauW + taucc - 3 pi Z^2 om/(4 k^6) + O(om^2 ln^2 om),
#   tauW = d sigma_1/dE = Z/k^3 Re psi(2+iZ/k), sigma_l = arg Gamma(l+1-iZ/k),
#   taucc = Z/k^3 [1+gamma-ln(2k^2/om)]; the log phase alone gives Z/k^3 less.
# q=kap-k, eps=Z(1/kap-1/k); rho -> C H+_1 is the outgoing intermediate wave; a_n are the
# coefficients of the large-r series of H+ in 1/(kr).
import numpy as np, mpmath as mp
from scipy.special import loggamma, psi, roots_jacobi, eval_legendre, wofz
from scipy.linalg import eigh
from scipy import constants as sc
gam = np.euler_gamma
xg, wg = np.polynomial.legendre.leggauss(20)

def panels(e):
    a, b = e[:-1, None], e[1:, None]
    return ((a+b)/2+(b-a)/2*xg).ravel(), ((b-a)/2*wg).ravel()

def dvr(edges, n):
    x = np.concatenate([[-1.0], roots_jacobi(n-2, 1, 1)[0], [1.0]])
    P = eval_legendre(n-1, x); w = 2/(n*(n-1)*P**2)
    D = P[:, None]/P[None, :]/(x[:, None]-x[None, :]+np.eye(n))
    np.fill_diagonal(D, 0.0); np.fill_diagonal(D, -D.sum(1))
    K0 = D.T@(w[:, None]*D)
    N = (len(edges)-1)*(n-1)+1
    r = np.zeros(N); W = np.zeros(N); K = np.zeros((N, N))
    for e in range(len(edges)-1):
        h = edges[e+1]-edges[e]; sl = slice(e*(n-1), e*(n-1)+n)
        r[sl] = edges[e]+h*(x+1)/2; W[sl] += w*h/2; K[sl, sl] += K0*2/h
    return r[1:], W[1:], (0.5*K/np.sqrt(np.outer(W, W)))[1:, 1:]

def sigma(l, Z, k): return loggamma(l+1-1j*Z/k).imag
def coef(l, Z, k, N=30):
    eta = -Z/k; a = [1+0j]
    for n in range(N): a.append(a[-1]*(n+1+l+1j*eta)*(n-l+1j*eta)/(2j*(n+1)))
    return np.array(a)
def ser(a, rho): return np.polyval(a[::-1], 1/rho)
def Hplus(l, Z, k, R):
    a = coef(l, Z, k); S = ser(a, k*R); dS = -ser(a*np.arange(len(a)), k*R)/R
    H = np.exp(1j*(k*R+Z/k*np.log(2*k*R)-l*np.pi/2+sigma(l, Z, k)))*S
    return H, 1j*(k+Z/(k*R))+dS/S          # value, logarithmic derivative

R = 44.0
r, W, T = dvr(np.concatenate([[0.0, 1.0], np.arange(2.0, R+1, 2.0)]), 15)
sw = np.sqrt(W); Id = np.eye(len(r))
def ham(l, Z): return T+np.diag(l*(l+1)/(2*r**2)-Z/r)
def open_ham(l, Z, k):
    H, L = Hplus(l, Z, k, R); A = ham(l, Z).astype(complex); A[-1, -1] -= L/(2*W[-1])
    return A, H, L
def regular(l, Z, k):
    A, H, L = open_ham(l, Z, k); b = np.zeros(len(r), complex)
    b[-1] = ((H*L).imag-L*H.imag)/(2*sw[-1])
    return np.linalg.solve(A-k*k/2*Id, b).real
def source(Z): return sw*r*2*Z**1.5*r*np.exp(-Z*r)
def outgoing(Z, kap):
    A, H, L = open_ham(1, Z, kap)
    rho = np.linalg.solve(kap*kap/2*Id-A, source(Z))
    return rho, rho[-1]/sw[-1]/H
def ray(l, Z, k, kap, sg, Q):               # int_R^inf H^{sg}_l(k r) r H+_1(kap r) dr
    t, w = panels(np.concatenate([[0.0], 2.0**np.arange(0, np.ceil(np.log2(45/abs(Q)))+1)]))
    d = 1j*np.sign(Q); z = R+d*t; a = coef(l, Z, k)
    if sg < 0: a = a.conj()
    ph = Q*z+Z/kap*np.log(2*kap*z)+sg*Z/k*np.log(2*k*z)
    c = sigma(1, Z, kap)-np.pi/2+sg*(sigma(l, Z, k)-l*np.pi/2)
    return d*np.exp(1j*c)*np.sum(w*z*np.exp(1j*ph)*ser(a, k*z)*ser(coef(1, Z, kap), kap*z))
def kin(Z, k, om, s):
    kap = np.sqrt(k*k-2*s*om); q = -2*s*om/(k+kap)
    return kap, q, -Z*q/(k*kap)
def exact(Z, k, om, s):                     # {l: (XUV-first, probe-first)}
    kap, q, eps = kin(Z, k, om, s); rho, C = outgoing(Z, kap)
    chi = np.linalg.solve((-Z*Z/2+s*om)*Id-ham(1, Z), source(Z)); out = {}
    for l in (0, 2):
        F = regular(l, Z, k); pre = (1j)**(-l)*np.exp(1j*sigma(l, Z, k))
        outer = C*(ray(l, Z, k, kap, 1, k+kap)-ray(l, Z, k, kap, -1, q))/2j
        out[l] = (pre*(np.sum(F*r*rho)+outer), pre*np.sum(F*r*chi))
    return out
def delay(Me, Ma, om): return np.angle(Me/Ma)/(2*om)
def dipole(Z, kap):
    C1 = np.exp(np.pi*Z/(2*kap)+loggamma(2+1j*Z/kap).real)/3
    return 24*Z**2.5*C1*kap**2*(Z*Z+kap*kap)**-3*np.exp(-2*Z/kap*np.arctan(kap/Z))
def asym(l, Z, k, om, s):
    kap, q, eps = kin(Z, k, om, s)
    c1 = coef(1, Z, kap)[1]/kap+coef(l, Z, k)[1].conj()/k
    ph = sigma(1, Z, kap)-np.pi/2+Z/kap*np.log(2*kap)-Z/k*np.log(2*k)
    J = np.exp(loggamma(2+1j*eps)-(2+1j*eps)*np.log(-1j*q))
    return dipole(Z, kap)/(1j*kap)*np.exp(1j*ph)*J*(1+c1*(-1j*q)/(1+1j*eps))
def phiP(Z, k, om, s):
    kap, q, eps = kin(Z, k, om, s)
    return Z/kap*np.log(2*kap)-Z/k*np.log(2*k)+loggamma(2+1j*eps).imag-eps*np.log(abs(q))
def phiA(Z, k, om, s):
    kap, q, eps = kin(Z, k, om, s)
    return np.angle(1+0.5j*Z*(kap**-2+k**-2)*q/(1+1j*eps))
def tauW(Z, k): return Z/k**3*psi(2+1j*Z/k).real
def taucc(Z, k, om): return Z/k**3*(1+gam-np.log(2*k*k/om))
def taulin(Z, k, om): return -3*np.pi*Z*Z*om/(4*k**6)

# Coulomb functions, phase, dipole, Wigner delay
for Z, k in [(1, 0.5), (1, 1.0), (2, 1.5)]:
    for l in (0, 2):
        ref = complex(mp.coulombg(l, -Z/k, k*R))+1j*complex(mp.coulombf(l, -Z/k, k*R))
        assert abs(Hplus(l, Z, k, R)[0]-ref) < 1e-10
        F = regular(l, Z, k)/sw
        for j in (20, 90): assert abs(F[j]-float(mp.coulombf(l, -Z/k, k*r[j]))) < 1e-8
        a, b = coef(1, Z, k), coef(l, Z, k).conj()
        assert abs((a[2]+a[1]*b[1]+b[2]).real/k**2-1.5*Z*Z/k**4) < 1e-11
    C = outgoing(Z, k)[1]
    assert abs(C/(-2*dipole(Z, k)/k)-1) < 1e-8      # real C fixes sigma_1
    h = 1e-4; g = []
    for kk in (np.sqrt(k*k+2*h), np.sqrt(k*k-2*h)):
        g.append(outgoing(Z, kk)[0][-1]/ser(coef(1, Z, kk), kk*R)
                 * np.exp(-1j*(kk*R+Z/kk*np.log(2*kk*R))))
    assert abs(np.angle(g[0]/g[1])/(2*h)/tauW(Z, k)-1) < 1e-5   # O(h^2) difference error
assert abs(tauW(1, 100.0)*1e6-(1-gam)) < 1e-4
# Gamma integral on the real axis with damping, and angular factors
x, w = panels(np.concatenate([[0.0], np.geomspace(1e-8, 1, 28), np.arange(2.0, 131.0)]))
for q in (1.0, -1.0):
    num = np.sum(w*x**(1+0.4j)*np.exp((1j*q-0.3)*x))
    assert abs(num/np.exp(loggamma(2+0.4j)-(2+0.4j)*np.log(0.3-1j*q))-1) < 1e-10
ang = [0.5*np.sum(wg*np.sqrt(2*l+1)*eval_legendre(l, xg)*np.sqrt(3)*xg**2) for l in (0, 2)]
assert abs(ang[1]*np.sqrt(5)/ang[0]-2) < 1e-12
# Wave packet: time centroid of the density at rp
rp = 2000.0; E = np.linspace(0.36, 0.64, 600); kk = np.sqrt(2*E)
amp = np.exp(-(E-0.5)**2/(2*0.02**2))*np.array([Hplus(1, 1, a, rp)[0] for a in kk])
t = np.linspace(rp-500, rp+500, 801); dens = abs(np.exp(-1j*np.outer(t, E))@amp)**2
p = abs(amp)**2/np.sum(abs(amp)**2)
shift = np.sum(t*dens)/np.sum(dens)-np.sum(p*rp/kk)
pred = np.sum(p*(tauW(1, kk)+(1-np.log(2*kk*rp))/kk**3))
assert abs(shift-pred) < 5e-3                        # O(1/r) phase terms
print(f"packet p wave, E=0.5 (width 0.02), r={rp:.0f}: shift {shift:.4f}, formula {pred:.4f} a.u.")
# Soft-photon limit
for Z, k in [(1, 0.7), (1, 1.0), (2, 1.5)]:
    om = 5e-5*k*k; e, a = exact(Z, k, om, -1), exact(Z, k, om, 1); big = exact(Z, k, 10*om, 1)
    fd = lambda f: (f(Z, k, om, -1)-f(Z, k, om, 1))/(2*om)
    assert abs((fd(phiP)+fd(phiA)-taucc(Z, k, om))*k**3/Z) < 1e-6
    assert abs(sum(a[0])/sum(a[2])-1) < 1e-3
    rat = []
    for l in (0, 2):
        for s, M in ((-1, e), (1, a)): assert abs(sum(M[l])/asym(l, Z, k, om, s)-1) < 1e-5
        tau = delay(sum(e[l]), sum(a[l]), om)
        miss = (tau-tauW(Z, k)-fd(phiP))*k**3/Z
        assert abs(miss-1) < 1e-3
        rat.append((tau-tauW(Z, k)-taucc(Z, k, om))/taulin(Z, k, om))
        assert abs(rat[-1]-1) < 0.05                 # om*ln^2(om) remainder
        assert abs(abs(big[l][1]/big[l][0])/abs(a[l][1]/a[l][0])/100-1) < 0.02
    print(f"soft Z={Z} k={k} om={om:.3e}: deficit*k^3/Z {miss:.4f}, residual/linear s {rat[0]:.4f} d {rat[1]:.4f}")
# Time-dependent perturbation theory, Gaussian pulses, real box states
rb, Wb, Tb = dvr(np.concatenate([[0.0, 2.0, 4.0], np.arange(8.0, 453.0, 6.0)]), 12)
rb, Wb, Tb = rb[:-1], Wb[:-1], Tb[:-1, :-1]
En, Un = eigh(Tb+np.diag(1/rb**2-1/rb)); d0 = Un.T@(np.sqrt(Wb)*2*rb**2*np.exp(-rb))
om = 0.15; sig = np.array([35.0, 45.0, 55.0])
for l in (0, 2):
    El, Ul = eigh(Tb+np.diag(l*(l+1)/(2*rb**2)-1/rb)); j = np.argmin(abs(El-0.5))
    df = Un.T@(rb*Ul[:, j]); Ef = El[j]
    A = lambda s, g: np.sum(df*d0*(wofz(g*(Ef-s*om-En))+wofz(g*(-0.5+s*om-En))))
    tb = np.polyfit(sig**-2*1e3, [delay(A(-1, g), A(1, g), om) for g in sig], 2)[-1]
    k = np.sqrt(2*Ef); ts = delay(sum(exact(1, k, om, -1)[l]), sum(exact(1, k, om, 1)[l]), om)
    assert abs(tb-ts) < 2e-3                         # extrapolation in 1/sigma^2
    print(f"pulses l={l} E={Ef:.5f} om={om}: time-domain {tb:.4f}, stationary {ts:.4f} a.u.")
# Worked example: hydrogen, 800 nm
Eh = sc.physical_constants['Hartree energy'][0]
aut = sc.physical_constants['atomic unit of time'][0]*1e18
om = sc.h*sc.c/800e-9/Eh
print(f"probe 800 nm: om = {om:.6f} a.u.; 1 a.u. of time = {aut:.4f} as")
rows = []
for N in (12, 16, 24, 40):
    k = np.sqrt(2*(N*om-0.5)); e, a = exact(1, k, om, -1), exact(1, k, om, 1)
    th = lambda deg: delay(*[sum(M[0])+2*eval_legendre(2, np.cos(np.radians(deg)))*sum(M[2])
                             for M in (e, a)], om)
    ts, td = [delay(sum(e[l]), sum(a[l]), om) for l in (0, 2)]
    w_, c_, l_ = tauW(1, k), taucc(1, k, om), taulin(1, k, om)
    rows.append((N, k, w_, c_, l_, w_+c_+l_, ts, td, th(0), th(0)*aut))
    if N == 16:
        print(f"SB16: E = {k*k/2:.5f} a.u. = {k*k/2*Eh/sc.e:.3f} eV, k = {k:.5f} a.u.")
        print(f"om/k^2 = {om/k**2:.5f}, om/k^3 = {om/k**3:.5f}, 1/k^3 = {k**-3:.5f} a.u.")
        for s, nm, M in ((1, 'abs', a), (-1, 'emi', e)):
            kap, q, eps = kin(1, k, om, s)
            print(f"{nm}: kappa {kap:.5f}, q {q:.5f} a.u., eps {eps:.5f}, D {dipole(1, kap):.5f} a.u.")
            print(f"{nm}: sigma1 {sigma(1, 1, kap):.5f}, phiP {phiP(1, k, om, s):.5f}, phiA {phiA(1, k, om, s):.5f} rad")
            print(f"{nm}: |M_s| {abs(sum(M[0])):.3f}, |M_d| {abs(sum(M[2])):.3f} a.u., probe-first/XUV-first s {abs(M[0][1]/M[0][0]):.5f} d {abs(M[2][1]/M[2][0]):.5f}")
        fw = (sigma(1, 1, kin(1, k, om, -1)[0])-sigma(1, 1, kin(1, k, om, 1)[0]))/(2*om)
        fp, fa = [(f(1, k, om, -1)-f(1, k, om, 1))/(2*om) for f in (phiP, phiA)]
        print(f"finite differences: W {fw:.4f}, P {fp:.4f}, A {fa:.4f}, sum {fw+fp+fa:.4f} a.u.")
        print(f"Re psi = {psi(2+1j/k).real:.5f}, ln(2k^2/om) = {np.log(2*k*k/om):.5f}, r_eff = {np.exp(-gam)*k/om:.3f} a.u.")
        print(f"tauW = {w_:.4f} a.u. = {w_*aut:.2f} as")
        print(f"taucc = {c_:.4f} a.u. = {c_*aut:.2f} as; phase-only {c_-k**-3:.4f} a.u.")
        print(f"tauW+taucc = {w_+c_:.4f} a.u. = {(w_+c_)*aut:.2f} as")
        print(f"linear term {l_:.4f}, with it {w_+c_+l_:.4f} a.u. = {(w_+c_+l_)*aut:.2f} as")
        print(f"exact s {ts:.4f}, d {td:.4f} a.u.")
        for deg in (0, 60, 80): print(f"exact theta={deg} deg: {th(deg):.4f} a.u. = {th(deg)*aut:.2f} as")
print("SB  k  tauW  taucc  linear  sum  exact_s  exact_d  exact_0deg (a.u.)  exact_0deg (as)")
for row in rows: print(f"{row[0]} "+" ".join(f"{v:.4f}" for v in row[1:9])+f" {row[9]:.2f}")
print("OK")
```

Running it gives:

```
packet p wave, E=0.5 (width 0.02), r=2000: shift -6.7096, formula -6.7084 a.u.
soft Z=1 k=0.7 om=2.450e-05: deficit*k^3/Z 0.9998, residual/linear s 1.0026 d 1.0019
soft Z=1 k=1.0 om=5.000e-05: deficit*k^3/Z 0.9999, residual/linear s 1.0027 d 1.0015
soft Z=2 k=1.5 om=1.125e-04: deficit*k^3/Z 0.9998, residual/linear s 1.0026 d 1.0018
pulses l=0 E=0.49902 om=0.15: time-domain -0.8201, stationary -0.8202 a.u.
pulses l=2 E=0.50180 om=0.15: time-domain -0.7591, stationary -0.7592 a.u.
probe 800 nm: om = 0.056954 a.u.; 1 a.u. of time = 24.1888 as
SB16: E = 0.41127 a.u. = 11.191 eV, k = 0.90694 a.u.
om/k^2 = 0.06924, om/k^3 = 0.07635, 1/k^3 = 1.34051 a.u.
abs: kappa 0.84180, q -0.06514 a.u., eps 0.08532, D 0.91477 a.u.
abs: sigma1 -0.60084, phiP 0.23141, phiA -0.08535 rad
abs: |M_s| 265.362, |M_d| 320.218 a.u., probe-first/XUV-first s 0.00548 d 0.02581
emi: kappa 0.96770, q 0.06076 a.u., eps -0.06923, D 0.77204 a.u.
emi: sigma1 -0.50377, phiP -0.19742, phiA 0.06927 rad
emi: |M_s| 248.500, |M_d| 209.414 a.u., probe-first/XUV-first s 0.00559 d 0.03220
finite differences: W 0.8521, P -3.7646, A 1.3574, sum -1.5551 a.u.
Re psi = 0.62548, ln(2k^2/om) = 3.36329, r_eff = 8.941 a.u.
tauW = 0.8385 a.u. = 20.28 as
taucc = -2.3942 a.u. = -57.91 as; phase-only -3.7348 a.u.
tauW+taucc = -1.5558 a.u. = -37.63 as
linear term -0.2411, with it -1.7969 a.u. = -43.47 as
exact s -1.8419, d -1.8099 a.u.
exact theta=0 deg: -1.7978 a.u. = -43.49 as
exact theta=60 deg: -1.9003 a.u. = -45.97 as
exact theta=80 deg: -25.2685 a.u. = -611.22 as
SB  k  tauW  taucc  linear  sum  exact_s  exact_d  exact_0deg (a.u.)  exact_0deg (as)
12 0.6057 3.6076 -4.4041 -2.7170 -3.5135 -3.3462 -3.2145 -3.1248 -75.59
16 0.9069 0.8385 -2.3942 -0.2411 -1.7969 -1.8419 -1.8099 -1.7978 -43.49
24 1.3167 0.2315 -1.1090 -0.0257 -0.9033 -0.9098 -0.9035 -0.9026 -21.83
40 1.8858 0.0711 -0.4846 -0.0030 -0.4165 -0.4169 -0.4157 -0.4158 -10.06
OK
```
